**Wavelength-dependent smoothing of a softened resist edge**

The program examines the decay rate Γ(k) = (γk/2η)(sinh q cosh q − q)/(cosh²q + q²), with q = kd. Here k is the ripple wavenumber, γ the surface tension, η the viscosity and d the thickness of the softened skin on a stiff core. It asserts that this rate, and the corresponding one for a fully softened line, agree with a numerical transfer-matrix solution of the Stokes equations. It also asserts the thin- and thick-skin limits, the second-order size of finite-amplitude corrections in the long-wave film equation, and the thermal edge spectrum against a discretised string. Band-by-band linewidth roughness is compared with random edges generated in real space. For the example, a 60 s treatment leaves 7.7% of the ripple amplitude at 20 nm and 99.99% at 500 nm. For edges displaced uniformly over the height, and without thermal noise, linewidth roughness falls by 75% in the 10–40 nm band, by 0.1% above 200 nm, and by 13% in total. The output also sizes height-uniform thermal noise, full softening in planar flow, top-corner leakage, corner rounding and the glassy elastic response; the leakage and rounding figures are scaling estimates. The 0.10 s elastic time does not cover slower chain relaxation in a softened polymer, which can last minutes and change the damping at intermediate wavelengths.

## Verification by program

```python
# Result under test: a ripple of wavenumber k on a softened resist skin decays at
#   Gamma(k) = (gamma k / 2 eta) (sinh q cosh q - q) / (cosh^2 q + q^2),  q = k d
# gamma: surface tension, eta: skin viscosity, d: skin thickness on a stiff core.
# Consequence: short ripples fade strongly in a finite treatment, long ones survive.
# Edge spectrum S(k) is normalised by variance = (1/pi) * integral_0^inf S dk.
import numpy as np
from scipy.constants import k as k_boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.signal import lfilter

nm = 1e-9
gamma, eta, skin = 0.03, 1e8, 10 * nm
width, height = 40 * nm, 60 * nm
temperature, duration = 330.0, 60.0
edge_rms, corr_length, shortest = 1.2, 20.0, 10.0      # nm
glass_modulus = 1e9                                   # Pa


def rate_skin(k):
    q = k * skin
    shape = (np.sinh(q) * np.cosh(q) - q) / (np.cosh(q)**2 + q**2)
    return gamma * k / (2 * eta) * shape


def rate_soft_line(k):
    q = k * width / 2
    return gamma * k / eta * np.sinh(q)**2 / (np.sinh(2 * q) + 2 * q)


def stokes_response(q, base):
    """Numerical decay rate in units of gamma k / eta.
    State: normal velocity, tangential velocity, normal stress, shear stress;
    lengths in 1/k. Base is 'core' (no slip) or 'midplane' (mirror symmetry)."""
    system = np.array([[0, -1, 0, 0], [1, 0, 0, 1],
                       [0, 0, 0, -1], [0, 4, 1, 0]], float)
    transfer = expm(system * q)
    free = [2, 3] if base == 'core' else [1, 2]
    start = np.zeros(4)
    start[free] = np.linalg.solve(transfer[np.ix_([2, 3], free)], [-1.0, 0.0])
    return -(transfer @ start)[0]


# --- Closed-form rates against the numerical Stokes solution
for q in (0.05, 0.3, 1.0, 2.5, 6.0):
    k = q / skin
    assert np.isclose(rate_skin(k), gamma * k / eta * stokes_response(q, 'core'),
                      rtol=1e-6)
    k = 2 * q / width
    assert np.isclose(rate_soft_line(k),
                      gamma * k / eta * stokes_response(q, 'midplane'), rtol=1e-6)

# --- Limits and local exponents, from the numerical solution
assert np.isclose(stokes_response(0.02, 'core'), 0.02**3 / 3, rtol=2e-3)
assert np.isclose(stokes_response(9.0, 'core'), 0.5, rtol=1e-3)
assert np.isclose(stokes_response(0.02, 'midplane'), 0.02 / 4, rtol=2e-3)
q_table = np.geomspace(0.01, 6.5, 300)
response_table = np.array([stokes_response(q, 'core') for q in q_table])
exponents = 1 + np.diff(np.log(response_table)) / np.diff(np.log(q_table))
assert np.all(exponents > 1) and np.all(exponents < 4)
assert np.all(np.diff(exponents) < 1e-6)


# --- Finite amplitude: nonlinear long-wave film flow, linear rate scaled to 1
def nonlinear_rate(amplitude, conformal):
    n = 32
    x = 2 * np.pi * np.arange(n) / n
    modes = np.arange(n // 2 + 1)
    initial = amplitude * np.cos(x)

    def flow(_, h):
        third = np.fft.irfft((1j * modes)**3 * np.fft.rfft(h), n)
        thickness = 1 + h - (initial if conformal else 0)
        return -np.fft.irfft(1j * modes * np.fft.rfft(thickness**3 * third), n)

    end = solve_ivp(flow, (0, 1), initial, method='LSODA',
                    rtol=1e-9, atol=1e-12).y[:, -1]
    return -np.log(2 * np.mean(end * np.cos(x)) / amplitude)


relative_amplitude = np.sqrt(2) * edge_rms * nm / skin
finite_shift = {}
for conformal in (False, True):
    shift = nonlinear_rate(relative_amplitude, conformal) - 1
    half_shift = nonlinear_rate(relative_amplitude / 2, conformal) - 1
    assert abs(shift) < 0.1
    assert 3 < shift / half_shift < 5      # error is second order in amplitude
    finite_shift[conformal] = shift


# --- Linewidth roughness by band; wavenumbers in 1/nm, spectra in nm^3
def edge_spectrum(k):
    return 2 * edge_rms**2 * corr_length / (1 + (k * corr_length)**2)


def thermal_spectrum(k):
    return k_boltzmann * temperature / (gamma * height * (k / nm)**2) / nm**3


def width_rms(k_low, k_high, time, noise=False):
    def integrand(k):
        loss = 2 * rate_skin(k / nm) * time
        value = edge_spectrum(k) * np.exp(-loss)
        if noise:
            value -= thermal_spectrum(k) * np.expm1(-loss)
        return 2 * value / np.pi
    return np.sqrt(quad(integrand, k_low, k_high, limit=200)[0])


k_top = 2 * np.pi / shortest
bands = {'10-40 nm': (2 * np.pi / 40, k_top),
         '40-200 nm': (2 * np.pi / 200, 2 * np.pi / 40),
         'above 200 nm': (0.0, 2 * np.pi / 200),
         'all above 10 nm': (0.0, k_top)}

# Random edges made in real space (1 nm steps), damped with the numerical rates
rng = np.random.default_rng(7)
n_points = 2**20
memory = np.exp(-1 / corr_length)
kicks = rng.normal(size=(2, n_points)) * edge_rms * np.sqrt(1 - memory**2)
edges = lfilter([1.0], [1.0, -memory], kicks, axis=1)
k_line = 2 * np.pi * np.fft.rfftfreq(n_points, 1.0)
power = 2 * np.abs(np.fft.rfft(edges[1] - edges[0]))**2 / n_points**2
q_line = np.clip(k_line * nm * 0 + k_line * skin / nm, q_table[0], q_table[-1])
numeric_rate = gamma * k_line / nm / eta * np.exp(
    np.interp(np.log(q_line), np.log(q_table), np.log(response_table)))
for low, high in bands.values():
    chosen = (k_line > low) & (k_line <= high)
    for time in (0.0, duration):
        sampled = np.sqrt(np.sum((power * np.exp(-2 * numeric_rate * time))[chosen]))
        # 3 percent covers the sampling scatter and the 1 nm step
        assert np.isclose(sampled, width_rms(low, high, time), rtol=0.03)

# --- Thermal spectrum: pinned discretised string against a sum over its modes
length, n_string = 400.0, 399
spacing = length / (n_string + 1)
stiffness = (2 * np.eye(n_string) - np.eye(n_string, k=1) - np.eye(n_string, k=-1))
stiffness *= gamma * height / (spacing * nm)
middle = (k_boltzmann * temperature * np.linalg.inv(stiffness))[199, 199] / nm**2
odd = np.arange(1, 20001, 2)
assert np.isclose(middle, np.sum(2 / length * thermal_spectrum(odd * np.pi / length)),
                  rtol=1e-3)


# --- Derived numbers
def cutoff(time):
    return 2 * np.pi / brentq(lambda k: rate_skin(k) * time - 1, 1e6, 1e9) / nm


k_short, k_long = 2 * np.pi / (20 * nm), 2 * np.pi / (500 * nm)
rate_ratio = rate_skin(k_short) / rate_skin(k_long)
pressure_ratio = (k_short / k_long)**2
leak = gamma * skin**3 * k_long**2 / (3 * eta * height**2)
rounding = (gamma * skin**3 * duration / (3 * eta))**0.25 / nm
slope = np.sqrt(quad(lambda k: k**2 * edge_spectrum(k) / np.pi, 0, k_top)[0])
assert rate_skin(k_short) * duration > 1 > 100 * rate_skin(k_long) * duration
assert rate_soft_line(k_long) * duration < 0.05

print(f"surface tension {gamma} N/m, skin viscosity {eta:.0e} Pa s")
print(f"skin {skin/nm:.0f} nm, line width {width/nm:.0f} nm, height {height/nm:.0f} nm")
print(f"temperature {temperature:.0f} K, treatment time {duration:.0f} s")
print(f"edge rms (all wavelengths) {edge_rms} nm, correlation length {corr_length:.0f} nm")
print(f"rms edge slope, wavelengths above {shortest:.0f} nm: {slope:.3f}")
print("wavelength nm | k d | pressure per nm amplitude kPa | rate 1/s"
      " | rate*time | amplitude left %")
for wavelength in (20, 50, 100, 200, 500):
    k = 2 * np.pi / (wavelength * nm)
    gam = rate_skin(k)
    print(f"{wavelength:4d} | {k*skin:.3f} | {gamma*k**2*nm/1e3:.4g} | {gam:.3e}"
          f" | {gam*duration:.3e} | {100*np.exp(-gam*duration):.3f}")
for wavelength in (20, 500):
    k = 2 * np.pi / (wavelength * nm)
    slope_log = np.log(rate_skin(1.001 * k) / rate_skin(k / 1.001)) / (2 * np.log(1.001))
    print(f"local exponent of rate in k at {wavelength} nm: {slope_log:.2f}")
print(f"rate ratio, 20 nm to 500 nm: {rate_ratio:.4g}")
print(f"  of which pressure factor {pressure_ratio:.0f},"
      f" mobility factor {rate_ratio/pressure_ratio:.1f}")
print(f"time for 1/e amplitude at 20 nm: {1/rate_skin(k_short):.1f} s")
print(f"time for 1/e amplitude at 500 nm: {1/rate_skin(k_long)/3600:.1f} h")
print(f"cutoff wavelength (rate*time = 1) after {duration:.0f} s: {cutoff(duration):.1f} nm")
print(f"cutoff wavelength after {10*duration:.0f} s: {cutoff(10*duration):.1f} nm")
print("linewidth rms by band: before nm | after nm | change %")
for name, (low, high) in bands.items():
    before, after = width_rms(low, high, 0.0), width_rms(low, high, duration)
    print(f"  {name}: {before:.3f} | {after:.3f} | {100*(after/before-1):.2f}")
long_share = (width_rms(*bands['above 200 nm'], 0.0) / width_rms(0, k_top, 0.0))**2
print(f"share of initial width variance above 200 nm: {100*long_share:.1f} %")
print("Neglected effects:")
print(f"ripple amplitude / skin in finite-amplitude run: {relative_amplitude:.3f}")
print(f"rate shift, flat core boundary: {100*finite_shift[False]:.2f} %")
print(f"rate shift, conformal core boundary: {100*finite_shift[True]:.2f} %")
print(f"fully soft line, planar flow only, 500 nm: rate {rate_soft_line(k_long):.3e} 1/s,"
      f" amplitude left {100*np.exp(-rate_soft_line(k_long)*duration):.2f} %")
print(f"height-averaged linewidth rms after treatment with thermal noise:"
      f" {width_rms(0, k_top, duration, True):.3f} nm")
low, high = bands['10-40 nm']
print(f"  same, 10-40 nm band: {width_rms(low, high, duration, True):.3f} nm")
print(f"top-corner leakage estimate, 500 nm: rate*time {leak*duration:.1e}")
print(f"corner rounding length: {rounding:.1f} nm")
print(f"glassy elastic response time (modulus {glass_modulus/1e9:.0f} GPa):"
      f" {eta/glass_modulus:.2f} s")
print("no test failed")
```

Printed output:

```
surface tension 0.03 N/m, skin viscosity 1e+08 Pa s
skin 10 nm, line width 40 nm, height 60 nm
temperature 330 K, treatment time 60 s
edge rms (all wavelengths) 1.2 nm, correlation length 20 nm
rms edge slope, wavelengths above 10 nm: 0.159
wavelength nm | k d | pressure per nm amplitude kPa | rate 1/s | rate*time | amplitude left %
  20 | 3.142 | 2961 | 4.271e-02 | 2.563e+00 | 7.711
  50 | 1.257 | 473.7 | 6.577e-03 | 3.946e-01 | 67.393
 100 | 0.628 | 118.4 | 9.143e-04 | 5.486e-02 | 94.662
 200 | 0.314 | 29.61 | 8.274e-05 | 4.965e-03 | 99.505
 500 | 0.126 | 4.737 | 2.425e-06 | 1.455e-04 | 99.985
local exponent of rate in k at 20 nm: 1.44
local exponent of rate in k at 500 nm: 3.94
rate ratio, 20 nm to 500 nm: 1.761e+04
  of which pressure factor 625, mobility factor 28.2
time for 1/e amplitude at 20 nm: 23.4 s
time for 1/e amplitude at 500 nm: 114.6 h
cutoff wavelength (rate*time = 1) after 60 s: 33.6 nm
cutoff wavelength after 600 s: 82.3 nm
linewidth rms by band: before nm | after nm | change %
  10-40 nm: 0.648 | 0.163 | -74.77
  40-200 nm: 1.134 | 1.015 | -10.53
  above 200 nm: 1.014 | 1.013 | -0.09
  all above 10 nm: 1.654 | 1.443 | -12.72
share of initial width variance above 200 nm: 37.6 %
Neglected effects:
ripple amplitude / skin in finite-amplitude run: 0.170
rate shift, flat core boundary: -1.48 %
rate shift, conformal core boundary: -0.84 %
fully soft line, planar flow only, 500 nm: rate 2.368e-04 1/s, amplitude left 98.59 %
height-averaged linewidth rms after treatment with thermal noise: 1.448 nm
  same, 10-40 nm band: 0.184 nm
top-corner leakage estimate, 500 nm: rate*time 2.6e-04
corner rounding length: 8.8 nm
glassy elastic response time (modulus 1 GPa): 0.10 s
no test failed
```
